**Phonon drag on closed and necked Fermi surfaces**

The program tests that full phonon drag leaves a closed Fermi surface with at most an activated resistivity, $T e^{-T_0/T}$ at low temperature, while a necked surface keeps a $T^5$ term. Here $k_BT_0=\hbar s q_{\min}$, $s$ is the sound speed and $q_{\min}$ the smallest wavevector joining neighbouring copies of the surface. It asserts that the umklapp integral agrees with a direct sum over pairs of surface elements, and that the normal $T^5$ prefactor agrees with the force on a drifting electron gas. For one fcc band at two fillings it asserts total curvatures of $-12\pi$ (necked) and $4\pi$ (closed), and equal-energy pairs across the zone face down to $q=2.8\times10^{-4}$ nm$^{-1}$ for the necked case. It also asserts that the ratio of drag to no-drag resistivity falls steadily with basis size for the closed surface, while the necked drag value shifts by less than 5 %. The output shows ratios of $5.8\times10^{-7}$ and 0.856 in the largest basis. A finite-$q$ evaluation, with the electron and phonon trial functions held fixed at their small-$q$ optimum, gives a temperature exponent of 5.001 between 1 K and 2 K. This tests the small-$q$ expansion of a variational upper bound, not a resistivity minimised anew at each temperature. The parameters are round model values, with one longitudinal phonon branch and constant coupling.

## Verification by program

```python
"""
Result under test: with phonons fully dragged by the electrons, a closed Fermi
surface has only an activated resistivity, T*exp(-T0/T), whereas a surface joined
through necks to its periodic copies keeps a resistivity A*T^5 with A > 0.

Symbols: a lattice constant, s sound speed, D electron-phonon coupling energy,
t hopping energy, q phonon wavevector, G reciprocal vector, kF Fermi radius,
phi(k) electron deviation (periodic in k), chi(q) = |q| X(q/|q|) phonon deviation.
Band work uses k in 1/a and energy in t.  "Shape factor" means K/C^2 with
K = int dS/v^2 int dpsi (qhat.grad phi - X)^2 and C = int dS vhat_x phi.
One longitudinal branch and constant D are assumed; parameters are round.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e, m_e, pi
from scipy.optimize import brentq
from scipy.special import zeta
from scipy.spatial.distance import cdist

J5 = 120 * zeta(5)
AXIS = np.ones(3) / np.sqrt(3)
L_POINT = np.full(3, pi)
FACE = np.sqrt(3) * pi


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


# ---------------- fcc nearest-neighbour s band ----------------
def energy(k):
    c = np.cos(k / 2)
    return -4 * (c[..., 0] * c[..., 1] + c[..., 1] * c[..., 2]
                 + c[..., 2] * c[..., 0])


def gradient(k):
    c = np.cos(k / 2)
    return 2 * np.sin(k / 2) * (c.sum(-1, keepdims=True) - c)


def find_level(start, direction, length, level):
    low, high = np.zeros_like(length), length.copy()
    for _ in range(54):
        mid = (low + high) / 2
        below = energy(start + mid[..., None] * direction) < level
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    return (low + high) / 2


def fermi_surface(level, n_alpha, n_theta):
    """Points in one octant of the zone; weights represent all eight octants."""
    alpha, w_alpha = gauss(n_alpha, 0, 2 * pi / 3)
    e1 = np.array([2, -1, -1]) / np.sqrt(6)
    e2 = np.array([0, 1, -1]) / np.sqrt(2)
    side = np.cos(alpha)[:, None] * e1 + np.sin(alpha)[:, None] * e2
    theta_low = np.zeros(n_alpha)
    if level > 0:
        neck = find_level(L_POINT, side, np.full(n_alpha, 1.2 * pi), level)
        theta_low = np.arctan(neck / FACE)
    theta_high = np.arctan(1 / (np.sqrt(2) * np.cos(alpha - pi / 3)))
    x, w = gauss(n_theta, 0, 1)
    span = (theta_high - theta_low)[:, None]
    theta = theta_low[:, None] + span * x
    ray = (np.cos(theta)[..., None] * AXIS
           + np.sin(theta)[..., None] * side[:, None, :])
    limit = np.minimum(3 * pi / ray.sum(-1), 2 * pi / ray.max(-1))
    r = find_level(np.zeros(3), ray, limit, level)
    solid = np.sin(theta) * span * w * w_alpha[:, None]
    k = r[..., None] * ray
    g = gradient(k)
    normal = g / np.linalg.norm(g, axis=-1, keepdims=True)
    area = r**2 * solid / (ray * normal).sum(-1)
    volume = (r**3 * solid / 3).sum()
    volume += (w_alpha * FACE**3 / 6 * np.tan(theta_low)**2).sum()
    electrons = 2 * 24 * volume / (32 * pi**3)
    k = k.reshape(-1, 3)
    points = np.concatenate([np.roll(k, j, axis=1) for j in range(3)])
    return points, 8 * np.tile(area.ravel(), 3), electrons


def level_for(electrons):
    return brentq(lambda x: fermi_surface(x, 12, 20)[2] - electrons, -11, 3)


def total_curvature(k, area):
    c, s, g = np.cos(k / 2), np.sin(k / 2), gradient(k)
    H = -s[:, :, None] * s[:, None, :]
    for i in range(3):
        H[:, i, i] = c[:, i] * (c.sum(1) - c[:, i])
    adjugate = np.stack([np.cross(H[:, 1], H[:, 2]), np.cross(H[:, 2], H[:, 0]),
                         np.cross(H[:, 0], H[:, 1])], axis=1)
    top = np.einsum('pi,pij,pj->p', g, adjugate, g)
    return (area * top / (g**2).sum(1)**2).sum()


# ---------------- periodic trial functions and phonon drift ----------------
def mode_list(cut):
    top = int(np.sqrt(cut)) + 1
    return [(i, j, m) for i in range(1, top + 1) for j in range(top + 1)
            for m in range(j + 1)
            if (i + j + m) % 2 == 0 and i * i + j * j + m * m <= cut]


def harmonics(k, modes, with_gradient=False):
    n = np.arange(max(max(m) for m in modes) + 1)
    C, S = np.cos(k[..., None] * n / 2), np.sin(k[..., None] * n / 2)
    values, slopes = [], []
    for i, j, m in modes:
        pair = C[..., 1, j] * C[..., 2, m] + C[..., 1, m] * C[..., 2, j]
        values.append(S[..., 0, i] * pair)
        if with_gradient:
            dx = i / 2 * C[..., 0, i] * pair
            dy = -S[..., 0, i] / 2 * (j * S[..., 1, j] * C[..., 2, m]
                                     + m * S[..., 1, m] * C[..., 2, j])
            dz = -S[..., 0, i] / 2 * (m * C[..., 1, j] * S[..., 2, m]
                                     + j * C[..., 1, m] * S[..., 2, j])
            slopes.append(np.stack([dx, dy, dz], axis=-1))
    values = np.stack(values, axis=-1)
    return (values, np.stack(slopes, axis=-1)) if with_gradient else values


def drift_polynomials(u, order):
    x, y, z = u[..., 0], u[..., 1], u[..., 2]
    return np.stack([x**(2 * (order - j - m) + 1)
                     * (y**(2 * j) * z**(2 * m) + y**(2 * m) * z**(2 * j))
                     for j in range(order + 1) for m in range(j + 1)
                     if j + m <= order], axis=-1)


def tangent_frame(k):
    g = gradient(k)
    speed = np.linalg.norm(g, axis=1)
    normal = g / speed[:, None]
    t1 = np.cross(normal, np.eye(3)[np.argmin(abs(normal), axis=1)])
    t1 /= np.linalg.norm(t1, axis=1)[:, None]
    return speed, normal, t1, np.cross(normal, t1)


def shape_factors(k, area, cut, order, n_psi=24):
    """Minimum of K/C^2 with equilibrium phonons and with full drag."""
    modes = mode_list(cut)
    speed, normal, t1, t2 = tangent_frame(k)
    psi = np.arange(n_psi) * pi / n_psi
    u = (np.cos(psi)[None, :, None] * t1[:, None]
         + np.sin(psi)[None, :, None] * t2[:, None])
    root = np.sqrt(area / speed**2 * 2 * pi / n_psi)[:, None, None]
    value, slope = harmonics(k, modes, True)
    # combinations vanishing on the whole surface carry no physics: drop them
    _, size, vt = np.linalg.svd(np.sqrt(area)[:, None] * value,
                                full_matrices=False)
    keep = size > 1e-6 * size[0]
    change = vt[keep].T / size[keep]
    current = (area * normal[:, 0]) @ value @ change
    rows = (root * np.einsum('pai,pim->pam', u, slope)).reshape(-1, len(modes))
    rows = rows @ change
    poly = root * drift_polynomials(u, order)
    poly = poly.reshape(-1, poly.shape[-1])
    basis, upper = np.linalg.qr(poly)

    def minimum(matrix):
        R = np.linalg.qr(matrix, mode='r')
        y = np.linalg.solve(R.T, current)
        best = 1 / (y @ y)
        return best, np.linalg.solve(R, y) * best

    equilibrium, _ = minimum(rows)
    dragged, z = minimum(rows - basis @ (basis.T @ rows))
    x_coef = np.linalg.solve(upper, basis.T @ (rows @ z))
    return equilibrium, dragged, (modes, change @ z, order, x_coef)


def finite_q_factor(k, area, level, solution, q_thermal, n_psi=24):
    """Same quadratic form with finite q and exact return to the surface."""
    modes, f_coef, order, x_coef = solution
    speed, normal, t1, t2 = tangent_frame(k)
    psi = np.arange(n_psi) * 2 * pi / n_psi
    tangent = (np.cos(psi)[None, :, None] * t1[:, None]
               + np.sin(psi)[None, :, None] * t2[:, None])
    n = normal[:, None]
    phi_start = (harmonics(k, modes) @ f_coef)[:, None]
    total = 0.0
    for x, w in zip(*gauss(30, 0, 35)):
        q = q_thermal * x
        beta = np.zeros(tangent.shape[:2])
        for step in range(8):
            cb, sb = np.cos(beta)[..., None], np.sin(beta)[..., None]
            u = cb * tangent + sb * n
            end = k[:, None] + q * u
            rate = q * (gradient(end) * (cb * n - sb * tangent)).sum(-1)
            if step < 7:
                beta = beta - (energy(end) - level) / rate
        change = (harmonics(end, modes) @ f_coef - phi_start
                  - q * (drift_polynomials(u, order) @ x_coef))
        inner = (np.cos(beta) / abs(rate) * change**2).sum(1) * 2 * pi / n_psi
        total += w * x**4 / (4 * np.sinh(x / 2)**2) * (area / speed * inner).sum()
    return total / (J5 * q_thermal)


def resistivity_T5(T, s, D, density, shape):
    return (pi * hbar * D**2 * J5 * (kB * T)**5 * shape
            / (2 * e**2 * density * (hbar * s)**6))


MICRO = 1e8     # ohm metre to micro-ohm centimetre

# ---------------- model parameters ----------------
a_n, t_n, s_n, D_n, rho_n = 0.36e-9, 1.0 * e, 4000.0, 5.0 * e, 9000.0
a_c, s_c, D_c, rho_c = 0.53e-9, 2000.0, 1.5 * e, 900.0
print("Necked model: a %.2f nm, t %.1f eV, s %.1f km/s" % (a_n*1e9, t_n/e, s_n/1e3))
print("Necked model: D %.1f eV, density %.0f kg/m3" % (D_n / e, rho_n))
print("Closed model: a %.2f nm, s %.1f km/s" % (a_c * 1e9, s_c / 1e3))
print("Closed model: D %.1f eV, density %.0f kg/m3" % (D_c / e, rho_c))

# ---------------- free-electron spheres, one electron per atom ----------------
kF_bcc, G_bcc = (6 * pi**2)**(1 / 3), 2 * pi * np.sqrt(2)
kF_fcc, G_fcc = (12 * pi**2)**(1 / 3), 2 * pi * np.sqrt(3)
kF, G = kF_bcc / a_c, G_bcc / a_c
q_min = G - 2 * kF
T0 = hbar * s_c * q_min / kB
v_c = hbar * kF / m_e
print("bcc sphere: kF %.3f /nm, G %.3f /nm" % (kF / 1e9, G / 1e9))
print("bcc sphere: smallest umklapp q %.3f /nm" % (q_min / 1e9))
print("fcc sphere with a of necked model: smallest q %.3f /nm"
      % ((G_fcc - 2 * kF_fcc) / a_n / 1e9))
print("Closed model: activation temperature T0 %.2f K" % T0)
assert G_fcc > 2 * kF_fcc


def umklapp_prefactor(T):
    per_volume = (2 / (kB * T) * 2 * pi / hbar / (64 * pi**6)
                  * D_c**2 * hbar**2 / (2 * rho_c) / (hbar * v_c)**2)
    current = e * (4 * pi * kF**3 / 3) / (4 * pi**3 * hbar)
    return per_volume / current**2


def umklapp_resistivity(T):
    qT = kB * T / (hbar * s_c)
    x0 = q_min / qT
    q_debye = (12 * pi**2)**(1 / 3) / a_c
    x, w = gauss(100, x0, min(q_debye / qT, x0 + 60))
    integral = qT**5 * (w * x**3 * (x - x0) / (4 * np.sinh(x / 2)**2)).sum()
    return umklapp_prefactor(T) * 2 * pi * kF**2 * 4 * G**2 * 2 * pi / G * integral


# independent road: explicit sum over G and over pairs of surface elements
T_test = T0 / 8
theta, w_theta = gauss(70, 0, 1.2)
azimuth = np.arange(64) * 2 * pi / 64
A1, A2, AZ = theta[:, None, None], theta[None, :, None], azimuth[None, None, :]
distance = np.sqrt((G - kF * np.cos(A1) - kF * np.cos(A2))**2
                   + kF**2 * (np.sin(A1)**2 + np.sin(A2)**2
                              - 2 * np.sin(A1) * np.sin(A2) * np.cos(AZ)))
x = hbar * s_c * distance / (kB * T_test)
pair = (distance**2 / (4 * np.sinh(x / 2)**2) * np.sin(A1) * np.sin(A2)
        * w_theta[:, None, None] * w_theta[None, :, None]).sum()
pair *= kF**4 * 2 * pi * 2 * pi / 64
vectors = [(i, j, m) for i in (-1, 0, 1) for j in (-1, 0, 1) for m in (-1, 0, 1)
           if i * i + j * j + m * m == 2]
sum_Gx2 = sum((2 * pi / a_c * g[0])**2 for g in vectors)
direct = umklapp_prefactor(T_test) * sum_Gx2 * pair
pair_error = abs(direct / umklapp_resistivity(T_test) - 1)
assert pair_error < 1e-3
print("Umklapp integral, two roads: relative difference %.1e" % pair_error)
Ta, Tb = T0 / 40, T0 / 50
slope = (np.log(umklapp_resistivity(Ta) / Ta)
         - np.log(umklapp_resistivity(Tb) / Tb)) / (1 / Tb - 1 / Ta)
assert abs(slope / T0 - 1) < 0.01
print("Activation temperature from slope of ln(rho/T): %.2f K" % slope)


def drift_force_resistivity(T, drift=1.0):
    """Force from golden-rule phonon emission by a drifting free-electron gas."""
    mu_F, density_e = (hbar * kF)**2 / (2 * m_e), kF**3 / (3 * pi**2)
    x, wx = gauss(80, 0, 40)
    c, wc = gauss(12, -1, 1)
    q = (x * kB * T / (hbar * s_c))[:, None]
    w = hbar * s_c * q
    shifted = w - hbar * q * c * drift
    k_par = m_e * shifted / (hbar**2 * q) - q / 2
    y = (mu_F - (hbar * k_par)**2 / (2 * m_e)) / (kB * T)
    states = kB * T * (np.logaddexp(0, y) - np.logaddexp(0, y - shifted / (kB * T)))
    states *= m_e**2 / (4 * pi**2 * hbar**4 * q)
    excess = 1 / np.expm1(shifted / (kB * T)) - 1 / np.expm1(w / (kB * T))
    rate = 4 * pi / hbar * D_c**2 * hbar * q / (2 * rho_c * s_c) * states * excess
    force = (2 * pi * q**2 * hbar * q * c * rate / (8 * pi**3)
             * wx[:, None] * wc * kB * T / (hbar * s_c)).sum()
    return force / (density_e**2 * e**2 * drift)


shape_sphere = 1.5 / (v_c**2 * kF**4)
normal_2K = resistivity_T5(2.0, s_c, D_c, rho_c, shape_sphere)
force_error = abs(drift_force_resistivity(2.0) / normal_2K - 1)
assert force_error < 1e-3
print("T^5 prefactor against drift force: difference %.1e" % force_error)
print("Closed model, uOhm cm: T, normal (no drag), umklapp bound")
for T in (1.0, 2.0, 4.0):
    print("  %.0f K  %.3e  %.3e"
          % (T, MICRO * resistivity_T5(T, s_c, D_c, rho_c, shape_sphere),
             MICRO * umklapp_resistivity(T)))
print("Closed model: umklapp bound falls from 2 K to 1 K by %.3e"
      % (umklapp_resistivity(2.0) / umklapp_resistivity(1.0)))

# ---------------- one band, two fillings: closed and necked ----------------
level_open, level_closed = level_for(1.0), level_for(0.5)
assert level_open > 0 > level_closed
mesh = (np.arange(100) + 0.5) * 2 * pi / 100
c = np.cos(mesh / 2)
band = -4 * (c[:, None, None] * c[None, :, None] + c[None, :, None] * c
             + c[:, None, None] * c)
for level, wanted in ((level_open, 1.0), (level_closed, 0.5)):
    assert abs(2 * (band < level).mean() - wanted) < 3e-3
print("Fermi level above L-point energy: 1 electron %.3f eV" % (level_open * t_n / e))
print("Fermi level above L-point energy: 0.5 electron %.3f eV"
      % (level_closed * t_n / e))

k_open, area_open, _ = fermi_surface(level_open, 14, 22)
k_closed, area_closed, _ = fermi_surface(level_closed, 14, 22)
curv_open = total_curvature(k_open, area_open) / pi
curv_closed = total_curvature(k_closed, area_closed) / pi
assert abs(curv_open + 12) < 0.02 and abs(curv_closed - 4) < 0.02
print("Total curvature / pi: necked %.4f, closed %.4f" % (curv_open, curv_closed))

# smallest separation of the closed surface from its neighbouring copy
r_axis = find_level(np.zeros(3), AXIS[None], np.array([FACE]), level_closed)[0]
gap = 2 * (FACE - r_axis)
gap_search = cdist(k_closed, 2 * L_POINT - k_closed).min()
assert abs(gap_search / gap - 1) < 0.02
print("Closed filling: smallest interzone q %.3f /nm" % (gap_search / a_n / 1e9))
# equal-energy pairs on opposite sides of the zone face for ever smaller q
in_face = np.array([1, -1, 0]) / np.sqrt(2)
for q in (1e-1, 1e-2, 1e-3, 1e-4):
    radius = brentq(lambda r: energy(L_POINT + r * in_face + q / 2 * AXIS)
                    - level_open, 0, 3.5, xtol=1e-14)
    other_side = energy(L_POINT + radius * in_face - q / 2 * AXIS)
    assert abs(other_side - level_open) < 1e-10
print("Necked filling: interzone pair found at q %.1e /nm" % (q / a_n / 1e9))
print("Neck radius %.3f /nm, ratio to free-sphere radius %.3f"
      % (radius / a_n / 1e9, radius / kF_fcc))

cuts, order = (14, 30, 56), 8
ratio_open, ratio_closed = [], []
print("Drag/no-drag resistivity: modes, closed, necked")
for cut in cuts:
    eq_o, drag_o, _ = shape_factors(k_open, area_open, cut, order)
    eq_c, drag_c, _ = shape_factors(k_closed, area_closed, cut, order)
    ratio_open.append(drag_o / eq_o)
    ratio_closed.append(drag_c / eq_c)
    print("  %2d  %.3e  %.4f" % (len(mode_list(cut)), ratio_closed[-1],
                                ratio_open[-1]))
assert ratio_closed[0] > ratio_closed[1] > ratio_closed[2]
assert ratio_closed[2] < 0.02 and ratio_open[2] > 10 * ratio_closed[2]
_, drag_30, _ = shape_factors(k_open, area_open, 30, order)
_, drag_low, _ = shape_factors(k_open, area_open, 56, 5)
k_coarse, area_coarse, _ = fermi_surface(level_open, 10, 16)
_, drag_mesh, _ = shape_factors(k_coarse, area_coarse, 56, order)
shifts = [abs(v / drag_o - 1) for v in (drag_30, drag_low, drag_mesh)]
assert max(shifts) < 0.05
print("Necked drag value, shift from electron basis: %.2f %%" % (100 * shifts[0]))
print("Necked drag value, shift from phonon basis: %.2f %%" % (100 * shifts[1]))
print("Necked drag value, shift from surface mesh: %.2f %%" % (100 * shifts[2]))

# finite-q evaluation with fixed trial functions tests the small-q expansion
# of the variational upper bound; nothing is minimised anew at each temperature
k_s, area_s, _ = fermi_surface(level_open, 8, 14)
_, drag_s, solution = shape_factors(k_s, area_s, 20, 5)
q_1K = kB * 1.0 * a_n / (hbar * s_n)
factor_1, factor_2 = [finite_q_factor(k_s, area_s, level_open, solution, T * q_1K)
                      for T in (1, 2)]
exponent = 5 + np.log2(factor_2 / factor_1)
assert abs(factor_1 / drag_s - 1) < 0.03 and abs(exponent - 5) < 0.05
print("Finite-q over small-q value at 1 K: %.4f" % (factor_1 / drag_s))
print("Necked drag bound, fixed trial functions: exponent of T, 1 to 2 K: %.4f" % exponent)

to_si = (hbar * a_n / t_n)**2
print("Necked model, uOhm cm: T, no drag, full drag")
for T in (1.0, 2.0, 4.0, 10.0):
    print("  %2.0f K  %.3e  %.3e"
          % (T, MICRO * resistivity_T5(T, s_n, D_n, rho_n, eq_o * to_si),
             MICRO * resistivity_T5(T, s_n, D_n, rho_n, drag_o * to_si)))

# ---------------- size of what the models leave out ----------------
slow = 2300.0
print("Slow branch %.1f km/s: T^5 factor (s/s_slow)^6 = %.1f"
      % (slow / 1e3, (s_n / slow)**6))
print("Closed model with half the sound speed: T0 %.2f K" % (T0 / 2))
width = 20e-9
boundary = 12 * pi**3 * hbar / (e**2 * area_open.sum() / a_n**2) / width
print("Boundary-limited resistivity, path %.0f nm: %.2f uOhm cm"
      % (width * 1e9, MICRO * boundary))
wavelength = 2 * pi * hbar * s_n / (5 * kB * 4.0)
print("Phonon wavelength at energy 5 kT, 4 K: %.1f nm" % (wavelength * 1e9))
print("Thermal energy at 300 K: %.4f eV" % (kB * 300 / e))
print("Closed model: exp(-T0/T) at 300 K: %.3f" % np.exp(-T0 / 300))
speed = np.linalg.norm(gradient(k_open), axis=1) * t_n * a_n / hbar
print("Necked model: sound speed / slowest Fermi speed %.4f" % (s_n / speed.min()))
assert s_n / speed.min() < 0.05
print("done: every assertion held")
```

Printed output:

```
Necked model: a 0.36 nm, t 1.0 eV, s 4.0 km/s
Necked model: D 5.0 eV, density 9000 kg/m3
Closed model: a 0.53 nm, s 2.0 km/s
Closed model: D 1.5 eV, density 900 kg/m3
bcc sphere: kF 7.354 /nm, G 16.766 /nm
bcc sphere: smallest umklapp q 2.057 /nm
fcc sphere with a of necked model: smallest q 2.947 /nm
Closed model: activation temperature T0 31.42 K
Umklapp integral, two roads: relative difference 1.1e-09
Activation temperature from slope of ln(rho/T): 31.52 K
T^5 prefactor against drift force: difference 6.0e-07
Closed model, uOhm cm: T, normal (no drag), umklapp bound
  1 K  2.077e-08  2.171e-16
  2 K  6.648e-07  3.492e-09
  4 K  2.127e-05  2.597e-05
Closed model: umklapp bound falls from 2 K to 1 K by 1.609e+07
Fermi level above L-point energy: 1 electron 0.918 eV
Fermi level above L-point energy: 0.5 electron -1.673 eV
Total curvature / pi: necked -11.9980, closed 4.0000
Closed filling: smallest interzone q 7.365 /nm
Necked filling: interzone pair found at q 2.8e-04 /nm
Neck radius 3.924 /nm, ratio to free-sphere radius 0.288
Drag/no-drag resistivity: modes, closed, necked
  11  3.009e-03  0.8646
  29  8.392e-05  0.8599
  71  5.777e-07  0.8563
Necked drag value, shift from electron basis: 0.50 %
Necked drag value, shift from phonon basis: 0.69 %
Necked drag value, shift from surface mesh: 0.03 %
Finite-q over small-q value at 1 K: 1.0003
Necked drag bound, fixed trial functions: exponent of T, 1 to 2 K: 5.0014
Necked model, uOhm cm: T, no drag, full drag
   1 K  6.536e-11  5.597e-11
   2 K  2.092e-09  1.791e-09
   4 K  6.693e-08  5.731e-08
  10 K  6.536e-06  5.597e-06
Slow branch 2.3 km/s: T^5 factor (s/s_slow)^6 = 27.7
Closed model with half the sound speed: T0 15.71 K
Boundary-limited resistivity, path 20 nm: 3.54 uOhm cm
Phonon wavelength at energy 5 kT, 4 K: 9.6 nm
Thermal energy at 300 K: 0.0259 eV
Closed model: exp(-T0/T) at 300 K: 0.901
Necked model: sound speed / slowest Fermi speed 0.0062
done: every assertion held
```
